# Rees self-scattering in ensemble Monte Carlo: choosing the total rate: a numerical check

```python
"""Ensemble Monte Carlo with Rees self-scattering.

Result under test: candidate flights drawn with a constant total rate gamma, and
accepted as physical collisions with probability lambda/gamma, give a drift
velocity independent of gamma whenever gamma bounds the physical rate lambda.
If gamma is too small, the simulated cumulative rates are min(rate, gamma).

Internal units: energy eV, time ps, length nm, velocity nm/ps, field V/nm.
w = hbar*k/m is the scaled wave vector; z is the direction of the force.
The comparison solution is a Markov chain of post-collision energies, built by
quadrature from physical free flights without any self-scattering.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# Rough typical parameters for electrons in silicon.
TEMP = 300.0
FIELD_KV_CM = 5.0
FIELD = FIELD_KV_CM * 1e5 * 1e-9
MASS_RATIO = 0.32
COND_MASS_RATIO = 0.26
PHONON = 0.060
ACOUSTIC_EV = 9.0
OPTICAL_EV_CM = 1.0e9
DENSITY = 2330.0
SOUND = 9000.0
GAP = 1.12
ALPHA = 0.5
CARRIERS_CM3 = 1e15
HEAT_CAP = 1.66          # J/(cm^3 K)
BOUND_ENERGY = 0.8
LOW_GAMMA = 4.0

KB = const.k / const.e
KT = KB * TEMP
MASS_SI = MASS_RATIO * const.m_e
MASS = MASS_SI * 1e6 / const.e
ACCEL = FIELD / MASS
DOS_SI = (2 * MASS_SI)**1.5 * np.sqrt(const.e) / (4 * np.pi**2 * const.hbar**3)
AC_PER_K = (2 * np.pi / const.hbar * (ACOUSTIC_EV * const.e)**2 * const.k
            / (DENSITY * SOUND**2) * DOS_SI * 1e-12)
OMEGA = PHONON * const.e / const.hbar
OPT = (np.pi * (OPTICAL_EV_CM * 100 * const.e)**2
       / (DENSITY * OMEGA) * DOS_SI * 1e-12)


def dos_shape(energy, alpha):
    x = np.maximum(energy, 0.0)
    if alpha == 0:
        return np.sqrt(x)
    return np.sqrt(x * (1 + alpha * x)) * (1 + 2 * alpha * x)


def cumulative_rates(energy, temp=TEMP, alpha=0.0):
    """Emission; plus absorption; plus acoustic scattering, in 1/ps."""
    number = 1 / np.expm1(PHONON / (KB * temp))
    emission = OPT * (number + 1) * dos_shape(energy - PHONON, alpha)
    optical = emission + OPT * number * dos_shape(energy + PHONON, alpha)
    total = optical + AC_PER_K * temp * dos_shape(energy, alpha)
    return emission, optical, total


def isotropic(speed, rng):
    cosine = 2 * rng.random(speed.size) - 1
    phi = 2 * np.pi * rng.random(speed.size)
    sine = np.sqrt(1 - cosine**2)
    return speed * np.array([sine * np.cos(phi), sine * np.sin(phi), cosine])


def advance(w, r, duration, gamma, accel, rng):
    """Move all electrons by one common duration; return event statistics."""
    size = w.shape[1]
    left = np.full(size, duration)
    physical, candidates, peak = 0, 0, 0.0
    while True:
        flight = -np.log(1 - rng.random(size)) / gamma
        hit = flight < left
        dt = np.minimum(flight, left)
        r += w * dt
        r[2] += 0.5 * accel * dt**2
        w[2] += accel * dt
        left -= dt
        energy = 0.5 * MASS * (w[0]**2 + w[1]**2 + w[2]**2)
        peak = max(peak, energy.max())
        if not hit.any():
            return physical, candidates, peak
        pick = gamma * rng.random(size)
        emission, optical, total = cumulative_rates(energy)
        chosen = np.nonzero(hit & (pick < total))[0]
        p = pick[chosen]
        change = np.where(p < emission[chosen], -PHONON,
                          np.where(p < optical[chosen], PHONON, 0.0))
        new_energy = np.maximum(energy[chosen] + change, 0.0)
        w[:, chosen] = isotropic(np.sqrt(2 * new_energy / MASS), rng)
        peak = max(peak, new_energy.max(initial=0.0))
        physical += chosen.size
        candidates += int(hit.sum())


def steady_run(gamma, pieces, seed, size=16000, warm=4.0, window=10.0):
    rng = np.random.default_rng(seed)
    w = rng.normal(0, np.sqrt(KT / MASS), (3, size))
    r = np.zeros((3, size))
    peak = advance(w, r, warm, gamma, ACCEL, rng)[2]
    start = r[2].copy()
    physical = candidates = 0
    for _ in range(pieces):
        a, b, c = advance(w, r, window / pieces, gamma, ACCEL, rng)
        physical, candidates, peak = physical + a, candidates + b, max(peak, c)
    velocity = (r[2] - start) / window
    return dict(v=velocity.mean(), se=velocity.std(ddof=1) / np.sqrt(size),
                rate=physical / (size * window),
                self_fraction=1 - physical / candidates, peak=peak)


def flight_chain(cap=np.inf, temp=TEMP, mass=MASS, alpha=0.0,
                 step=0.004, time_steps=250, angles=16):
    """Return drift velocity, mean energy and physical collision rate."""
    grid = np.arange(0, 1.2 + step / 2, step)
    n = grid.size
    cosine, weight = np.polynomial.legendre.leggauss(angles)
    edges = 5.0 * np.linspace(0, 1, time_steps + 1)**2
    dt, mid = np.diff(edges), 0.5 * (edges[1:] + edges[:-1])
    w0 = np.sqrt(2 * grid * (1 + alpha * grid) / mass)[:, None, None]
    c = cosine[None, :, None]
    wz = w0 * c + FIELD / mass * mid
    kinetic = 0.5 * mass * (wz**2 + w0**2 * (1 - c**2))
    energy = 2 * kinetic / (1 + np.sqrt(1 + 4 * alpha * kinetic))
    velocity = wz / (1 + 2 * alpha * energy)
    emission, optical, total = [np.minimum(x, cap) for x in
                                cumulative_rates(energy, temp, alpha)]
    after = np.exp(-np.cumsum(total * dt, axis=2))
    before = np.concatenate([np.ones((n, angles, 1)), after[:, :, :-1]], axis=2)
    exposure = weight[None, :, None] / 2 * (before - after) / total
    duration = exposure.sum(axis=(1, 2))
    shift = (exposure * velocity).sum(axis=(1, 2))
    energy_time = (exposure * energy).sum(axis=(1, 2))
    matrix = np.zeros(n * n)
    row = np.arange(n)[:, None, None] * n
    for rate, change in ((emission, -PHONON), (optical - emission, PHONON),
                         (total - optical, 0.0)):
        x = np.clip((energy + change) / step, 0, n - 1.000001)
        cell = x.astype(int)
        part = x - cell
        flow = exposure * rate
        key = (row + cell).ravel()
        matrix += np.bincount(key, (flow * (1 - part)).ravel(), n * n)
        matrix += np.bincount(key + 1, (flow * part).ravel(), n * n)
    matrix = matrix.reshape(n, n)
    matrix /= matrix.sum(axis=1, keepdims=True)
    system = matrix.T - np.eye(n)
    system[-1] = 1.0
    rhs = np.zeros(n)
    rhs[-1] = 1.0
    stationary = np.linalg.solve(system, rhs)
    mean_time = stationary @ duration
    return (stationary @ shift / mean_time, stationary @ energy_time / mean_time,
            1 / mean_time)


def first_flights(gamma, energy0, size, seed):
    """Times to the first physical collision, starting along the force."""
    rng = np.random.default_rng(seed)
    times = np.zeros(size)
    active = np.arange(size)
    speed = np.sqrt(2 * energy0 / MASS)
    while active.size:
        times[active] += -np.log(1 - rng.random(active.size)) / gamma
        energy = 0.5 * MASS * (speed + ACCEL * times[active])**2
        accept = gamma * rng.random(active.size) < cumulative_rates(energy)[2]
        active = active[~accept]
    return np.sort(times)


def scaled_distance(times, energy0, cap=np.inf):
    """sqrt(N) times the largest distance from the survival-integral law."""
    t = np.linspace(0, 6, 12001)
    speed = np.sqrt(2 * energy0 / MASS)
    rate = np.minimum(cumulative_rates(0.5 * MASS * (speed + ACCEL * t)**2)[2], cap)
    integral = np.r_[0, np.cumsum(0.5 * (rate[1:] + rate[:-1]) * np.diff(t))]
    law = 1 - np.exp(-np.interp(times, t, integral))
    n = times.size
    rank = np.arange(n)
    return np.sqrt(n) * max(np.max((rank + 1) / n - law), np.max(law - rank / n))


gamma0 = float(cumulative_rates(np.array(BOUND_ENERGY))[2])

# Law of the physical free flight, for a valid and an invalid total rate.
START_E = 0.060
good_times = first_flights(gamma0, START_E, 40000, 11)
good2_times = first_flights(3 * gamma0, START_E, 40000, 12)
bad_times = first_flights(LOW_GAMMA, START_E, 40000, 13)
ks_good = scaled_distance(good_times, START_E)
ks_good2 = scaled_distance(good2_times, START_E)
ks_bad_true = scaled_distance(bad_times, START_E)
ks_bad_cap = scaled_distance(bad_times, START_E, LOW_GAMMA)
assert max(ks_good, ks_good2, ks_bad_cap) < 2.0
assert ks_bad_true > 5.0

# Deterministic solution and its convergence.
v_ref, e_ref, rate_ref = flight_chain()
v_fine, e_fine, rate_fine = flight_chain(step=0.003, time_steps=350, angles=20)
assert abs(v_fine / v_ref - 1) < 0.005
assert abs(e_fine / e_ref - 1) < 0.005

# Three valid total rates; the first run is stopped and restarted every 1 ps.
gammas = [gamma0, 2 * gamma0, 4 * gamma0]
runs = [steady_run(g, p, s) for g, p, s in zip(gammas, (10, 1, 1), (21, 22, 23))]
for g, run in zip(gammas, runs):
    assert cumulative_rates(np.array(run["peak"]))[2] <= g
    # four standard errors plus 0.5 percent for the quadrature grid
    assert abs(run["v"] - v_fine) < 4 * run["se"] + 0.005 * v_fine
    assert abs(run["rate"] / rate_fine - 1) < 0.01
for i in range(3):
    for j in range(i):
        error = np.hypot(runs[i]["se"], runs[j]["se"])
        assert abs(runs[i]["v"] - runs[j]["v"]) < 4 * error

# Total rate too small: biased velocity, predicted by truncated rates.
low = steady_run(LOW_GAMMA, 1, 24)
caps = [LOW_GAMMA, 8.0, 12.0, gamma0]
capped_v = [flight_chain(cap=c)[0] for c in caps]
assert cumulative_rates(np.array(low["peak"]))[2] > LOW_GAMMA
assert abs(low["v"] - capped_v[0]) < 4 * low["se"] + 0.005 * capped_v[0]
assert abs(low["v"] - runs[0]["v"]) > 4 * np.hypot(low["se"], runs[0]["se"])
tail_bias = abs(capped_v[-1] / v_ref - 1)
assert tail_bias < 1e-4

# Zero-field velocity correlation from a Maxwellian start: Kubo mobility.
rng = np.random.default_rng(31)
w = rng.normal(0, np.sqrt(KT / MASS), (3, 40000))
w_start, r = w.copy(), np.zeros_like(w)
advance(w, r, 5.0, gamma0, 0.0, rng)
sample = (w_start * r).sum(axis=0) / 3
to_cm2 = 1e-2 / KT
mu_mc = sample.mean() * to_cm2
mu_se = sample.std(ddof=1) / np.sqrt(sample.size) * to_cm2
top = quad(lambda x: 2 * x * KT / (3 * MASS) / cumulative_rates(x * KT)[2]
           * np.sqrt(x) * np.exp(-x), 0, 40, points=[PHONON / KT], limit=200)[0]
bottom = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, 40, limit=200)[0]
mu_formula = top / bottom * to_cm2
assert abs(mu_mc - mu_formula) < 4 * mu_se
final_energy = 0.5 * MASS * (w**2).sum(axis=0)
thermal_error = final_energy.std() / np.sqrt(final_energy.size)
assert abs(final_energy.mean() - 1.5 * KT) < 4 * thermal_error

# Sizes of neglected effects.
v_nonpar = flight_chain(alpha=ALPHA)[0]
v_mass = flight_chain(mass=MASS * COND_MASS_RATIO / MASS_RATIO)[0]
v_hot = flight_chain(temp=400.0)[0]
acoustic_quantum = 2 * MASS * np.sqrt(2 * e_ref / MASS) * SOUND * 1e-3
broadening = const.hbar / const.e * rate_ref * 1e12
nc_cm3 = 12 * (MASS_SI * const.k * TEMP / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
barrier = GAP / FIELD * 1e-9
tunnel = quad(lambda s: 2 * barrier * np.sqrt(2 * MASS_SI * const.e * GAP * (1 - s))
              / const.hbar, 0, 1)[0]
heating = (CARRIERS_CM3 * const.e * v_ref * 1e5 * FIELD_KV_CM * 1e3
           / HEAT_CAP * 1e-6)
peak_all = max(run["peak"] for run in runs)
assert peak_all < GAP


def percent(v):
    return 100 * (v / v_ref - 1)


print(f"temperature {TEMP:.0f} K; field {FIELD_KV_CM:.1f} kV/cm")
print(f"mass {MASS_RATIO:.2f} m0; phonon energy {1e3*PHONON:.0f} meV")
print(f"acoustic potential {ACOUSTIC_EV:.1f} eV; optical {OPTICAL_EV_CM:.1e} eV/cm")
print(f"mass density {DENSITY:.0f} kg/m3; sound speed {SOUND:.0f} m/s")
print(f"acceleration eF/m {ACCEL:.1f} nm/ps2")
for e in (0.025, 0.060, 0.100, 0.200, BOUND_ENERGY):
    a, b, c = cumulative_rates(np.array(e))
    print(f"E={1e3*e:.0f} meV: emis {a:.3f}, abs {b-a:.3f}, ac {c-b:.3f}, sum {c:.3f} /ps")
print("electrons per steady run 16000; warm-up 4 ps; window 10 ps")
print(f"first-flight start energy {1e3*START_E:.0f} meV; 40000 flights")
print(f"mean first flight, bound and 3x bound: {good_times.mean():.4f}, "
      f"{good2_times.mean():.4f} ps")
print(f"mean first flight at gamma={LOW_GAMMA:.1f}/ps: {bad_times.mean():.4f} ps")
print(f"scaled KS distance, two valid gammas: {ks_good:.2f}, {ks_good2:.2f}")
print(f"scaled KS, low gamma: true law {ks_bad_true:.2f}, capped law {ks_bad_cap:.2f}")
print("drift velocities below in 1e6 cm/s")
for g, run in zip(gammas, runs):
    print(f"gamma {g:.2f}/ps: v {run['v']/10:.3f} +- {run['se']/10:.3f}")
    print(f"  physical rate {run['rate']:.3f}/ps; self fraction "
          f"{run['self_fraction']:.4f}; peak {1e3*run['peak']:.0f} meV")
print(f"chain v: standard {v_ref/10:.3f}, refined {v_fine/10:.3f}")
print(f"chain mean energy {1e3*e_ref:.2f} meV; physical rate {rate_ref:.3f}/ps")
print(f"too-low gamma {LOW_GAMMA:.1f}/ps: MC v {low['v']/10:.3f} +- {low['se']/10:.3f}")
for c, v in zip(caps, capped_v):
    print(f"chain capped at {c:.2f}/ps: v {v/10:.3f}; bias {percent(v):+.3f} %")
print(f"relative bias of bound from energy tail {tail_bias:.1e}")
print(f"Kubo mobility: MC {mu_mc:.0f} +- {mu_se:.0f} cm2/Vs")
print(f"Kubo mobility: integral {mu_formula:.0f} cm2/Vs")
print(f"v/F at working field {v_ref*1e5/(FIELD_KV_CM*1e3):.0f} cm2/Vs")
print(f"zero-field final energy {1e3*final_energy.mean():.2f} +- "
      f"{1e3*thermal_error:.2f} meV; 3kT/2 {1500*KT:.2f} meV")
print(f"nonparabolicity {ALPHA:.1f}/eV: v change {percent(v_nonpar):+.1f} %")
print(f"transport mass {COND_MASS_RATIO:.2f} m0: v change {percent(v_mass):+.1f} %")
print(f"lattice at 400 K: v change {percent(v_hot):+.1f} %")
print(f"acoustic quantum, elastic backscattering at mean energy {1e3*acoustic_quantum:.2f} meV")
print(f"thermal energy kT {1e3*KT:.2f} meV; collision broadening {1e3*broadening:.2f} meV")
print(f"carriers {CARRIERS_CM3:.1e} cm-3; n/Nc {CARRIERS_CM3/nc_cm3:.1e}")
print(f"gap {GAP:.2f} eV; tunnelling exponent {tunnel:.0f}")
print(f"heat capacity {HEAT_CAP:.2f} J/cm3K; Joule heating {heating:.2f} K/us")
print("done: every assertion held")
```

Running it gives:

```
temperature 300 K; field 5.0 kV/cm
mass 0.32 m0; phonon energy 60 meV
acoustic potential 9.0 eV; optical 1.0e+09 eV/cm
mass density 2330 kg/m3; sound speed 9000 m/s
acceleration eF/m 274.8 nm/ps2
E=25 meV: emis 0.000, abs 0.464, ac 1.654, sum 2.118 /ps
E=60 meV: emis 0.000, abs 0.551, ac 2.563, sum 3.114 /ps
E=100 meV: emis 3.241, abs 0.636, ac 3.309, sum 7.185 /ps
E=200 meV: emis 6.062, abs 0.811, ac 4.679, sum 11.553 /ps
E=800 meV: emis 13.938, abs 1.475, ac 9.358, sum 24.771 /ps
electrons per steady run 16000; warm-up 4 ps; window 10 ps
first-flight start energy 60 meV; 40000 flights
mean first flight, bound and 3x bound: 0.1780, 0.1774 ps
mean first flight at gamma=4.0/ps: 0.2511 ps
scaled KS distance, two valid gammas: 0.96, 1.15
scaled KS, low gamma: true law 25.77, capped law 0.75
drift velocities below in 1e6 cm/s
gamma 24.77/ps: v 5.444 +- 0.019
  physical rate 3.801/ps; self fraction 0.8466; peak 583 meV
gamma 49.54/ps: v 5.480 +- 0.019
  physical rate 3.800/ps; self fraction 0.9233; peak 529 meV
gamma 99.09/ps: v 5.456 +- 0.019
  physical rate 3.814/ps; self fraction 0.9615; peak 517 meV
chain v: standard 5.465, refined 5.463
chain mean energy 54.60 meV; physical rate 3.802/ps
too-low gamma 4.0/ps: MC v 7.614 +- 0.027
chain capped at 4.00/ps: v 7.674; bias +40.429 %
chain capped at 8.00/ps: v 5.628; bias +2.980 %
chain capped at 12.00/ps: v 5.470; bias +0.087 %
chain capped at 24.77/ps: v 5.465; bias +0.000 %
relative bias of bound from energy tail 2.9e-12
Kubo mobility: MC 1702 +- 29 cm2/Vs
Kubo mobility: integral 1699 cm2/Vs
v/F at working field 1093 cm2/Vs
zero-field final energy 38.67 +- 0.16 meV; 3kT/2 38.78 meV
nonparabolicity 0.5/eV: v change -11.5 %
transport mass 0.26 m0: v change +17.8 %
lattice at 400 K: v change -29.0 %
acoustic quantum, elastic backscattering at mean energy 8.02 meV
thermal energy kT 25.85 meV; collision broadening 2.50 meV
carriers 1.0e+15 cm-3; n/Nc 3.7e-05
gap 1.12 eV; tunnelling exponent 9160
heat capacity 1.66 J/cm3K; Joule heating 2.64 K/us
done: every assertion held
```
